**Sisyphus cooling for J = 1/2 → 3/2 in lin-perp-lin light**

At low saturation and red detuning δ, the friction coefficient is α = 3ħk²|δ|/Γ, independent of intensity, and uniform spatial filling gives k_BT = (3U₀/8)[1 + 74Γ²/(135δ²)]. Here k is the wave number, Γ the excited-state linewidth, s₀ the saturation parameter of one wave and U₀ = (2/3)ħ|δ|s₀ the peak-to-peak modulation of the light shift. From the non-Hermitian Hamiltonian of the six-level atom, the program asserts the light shifts and scattering rates. From the six-level optical Bloch equations, it asserts the optical pumping, velocity-dependent force, energy balance and momentum diffusion, and also that blue detuning accelerates the atom. It further asserts that a two-state Monte Carlo simulation agrees within 6% with the theory that includes localization, and that doubling U₀ leaves k_BT/U₀ unchanged within 10%. For δ = −3Γ and s₀ = 0.05, k_BT/U₀ is 0.398 for uniform filling, 0.354 with localization and 0.364 in the simulation. The Bloch equations give a friction coefficient that changes by 1.3% between s₀ = 0.0001 and 0.05. Over the same range, the ratio of diffusion to αU₀ falls by 8%.

## Check in Python

```python
# Sisyphus cooling of a J=1/2 -> J=3/2 atom in lin-perp-lin light.
# Result under test (delta<0, low saturation s0 per wave):
#   mean force  F = -alpha v/(1+v^2/vc^2),  alpha = 3 hbar k^2 |delta|/Gamma,
#   k_B T = D/alpha = (hbar |delta| s0/4) (1 + 74 Gamma^2/(135 delta^2)),
# for uniform spatial filling; U0 = (2/3) hbar |delta| s0 is the peak-to-peak
# light-shift modulation, tau = 9/(2 Gamma s0) the pumping time, vc = 1/(2 k tau).
# s0 = (Omega^2/2)/(delta^2+Gamma^2/4), Omega = Rabi frequency of one wave.
# Bloch-equation functions use units hbar = k = Gamma = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import expm
from sympy import Rational
from sympy.physics.quantum.cg import CG

# ---------- six-level atom: g(-1/2), g(+1/2), e(-3/2) ... e(+3/2) ----------
half = Rational(1, 2)
raising = {}
for q in (-1, 0, 1):
    op = np.zeros((6, 6))
    for ig, m in enumerate((-half, half)):
        ie = 2 + int(m + q + 3 * half)
        op[ie, ig] = float(CG(half, m, 1, q, 3 * half, m + q).doit())
    raising[q] = op
P_exc = np.diag([0, 0, 1, 1, 1, 1]).astype(float)
one = np.eye(6)
sph = {1: -np.array([1, 1j, 0]) / np.sqrt(2),
       -1: np.array([1, -1j, 0]) / np.sqrt(2),
       0: np.array([0, 0, 1], dtype=complex)}
wave_right = np.array([1, 0, 0], dtype=complex)   # x-polarized, exp(+ikz)
wave_left = np.array([0, 1j, 0])                  # y-polarized, exp(-ikz)


def commutator(h):
    return -1j * (np.kron(h, one) - np.kron(one, h.T))


def harmonics(delta, s0):
    """Coefficients of exp(+iz), exp(-iz) in the atom-light coupling."""
    omega = np.sqrt(2 * s0 * (delta**2 + 0.25))
    up_r = omega / 2 * sum(np.vdot(sph[q], wave_right) * raising[q] for q in sph)
    up_l = omega / 2 * sum(np.vdot(sph[q], wave_left) * raising[q] for q in sph)
    return up_r + up_l.conj().T, up_l + up_r.conj().T


def free_liouvillian(delta):
    liou = commutator(-delta * P_exc)
    for q in sph:
        low = raising[q].T
        liou = liou + np.kron(low, low)
    return liou - 0.5 * (np.kron(P_exc, one) + np.kron(one, P_exc))


def at_position(delta, s0, z):
    """Hamiltonian, force operator and Liouvillian of an atom held at z."""
    hp, hm = harmonics(delta, s0)
    coupling = hp * np.exp(1j * z) + hm * np.exp(-1j * z)
    force = -1j * hp * np.exp(1j * z) + 1j * hm * np.exp(-1j * z)
    return (coupling - delta * P_exc, force,
            free_liouvillian(delta) + commutator(coupling))


def constrained_solve(liou, rhs, trace):
    """Solve liou x = rhs with a prescribed trace of x."""
    mat, vec = liou.copy(), rhs.astype(complex).copy()
    mat[0] = one.reshape(-1)
    vec[0] = trace
    return np.linalg.solve(mat, vec).reshape(6, 6)


def moving_atom(delta, s0, v, nmax=6):
    """Periodic Bloch solution at velocity v: mean force, density harmonics."""
    hp, hm = harmonics(delta, s0)
    l0, lp, lm = free_liouvillian(delta), commutator(hp), commutator(hm)
    nb = 2 * nmax + 1
    mat = np.zeros((36 * nb, 36 * nb), dtype=complex)
    for b in range(nb):
        rows = slice(36 * b, 36 * b + 36)
        mat[rows, rows] = l0 - 1j * (b - nmax) * v * np.eye(36)
        if b > 0:
            mat[rows, 36 * (b - 1):36 * b] = lp
        if b < nb - 1:
            mat[rows, 36 * (b + 1):36 * (b + 2)] = lm
    rhs = np.zeros(36 * nb, dtype=complex)
    row = 36 * nmax
    mat[row] = 0
    mat[row, row:row + 36] = one.reshape(-1)
    rhs[row] = 1
    rho = np.linalg.solve(mat, rhs).reshape(nb, 6, 6)
    force = np.trace(-1j * hp @ rho[nmax - 1] + 1j * hm @ rho[nmax + 1]).real
    return force, rho


# mean square of the photon direction cosine u for each emitted polarization
def mean_u2(q):
    def density(u):
        n = np.array([np.sqrt(1 - u * u), 0, u])
        return 0.75 * (1 - abs(np.vdot(sph[q], n))**2)
    return quad(lambda u: u * u * density(u), -1, 1)[0]


u2 = {q: mean_u2(q) for q in sph}
assert abs(u2[1] - 2 / 5) < 1e-8 and abs(u2[0] - 1 / 5) < 1e-8


def bloch_diffusion(delta, s0, z):
    """Momentum diffusion at rest: force correlation part, emission part."""
    _, force, liou = at_position(delta, s0, z)
    rho = constrained_solve(liou, np.zeros(36), 1)
    mean = np.trace(force @ rho)
    start = force @ rho - mean * rho
    integral = constrained_solve(liou, -start.reshape(-1), 0)
    emission = sum(0.5 * u2[q] * np.trace(raising[q] @ raising[q].T @ rho).real
                   for q in sph)
    return np.trace(force @ integral).real, emission


z_grid = (np.arange(16) + 0.5) * np.pi / 16


def bloch_summary(delta, s0):
    """Friction coefficient and k_B T/U0 from the full Bloch equations."""
    v = 0.02 * s0 / 9
    friction = -moving_atom(delta, s0, v)[0] / v
    diff = np.mean([sum(bloch_diffusion(delta, s0, z)) for z in z_grid])
    return friction, diff / friction / (2 / 3 * abs(delta) * s0)


# ---------- tests of the low-saturation formulas ----------
s_test = 1e-4
tau_test = 9 / (2 * s_test)
for delta in (-3.0, -1.0):
    U0 = 2 / 3 * abs(delta) * s_test
    # light shifts and scattering rates from the non-Hermitian Hamiltonian
    z = 0.3
    c2 = np.cos(2 * z)
    ham, _, liou = at_position(delta, s_test, z)
    ev = np.linalg.eigvals(ham - 0.5j * P_exc)
    ev = ev[np.argsort(abs(ev))][:2]
    ev = ev[np.argsort(ev.real)]
    shifts = np.array([-U0 - U0 / 2 * c2, -U0 + U0 / 2 * c2])
    rates = s_test / 2 * np.array([4 / 3 + 2 / 3 * c2, 4 / 3 - 2 / 3 * c2])
    assert np.allclose(ev.real, shifts, rtol=3e-3, atol=0)
    assert np.allclose(-2 * ev.imag, rates, rtol=3e-3, atol=0)
    # optical pumping from g(+1/2) during one pumping time
    start = np.zeros((6, 6))
    start[1, 1] = 1
    later = (expm(liou * tau_test) @ start.reshape(-1)).reshape(6, 6)
    expected = np.cos(z)**2 + np.sin(z)**2 * np.exp(-1)
    assert abs(later[1, 1].real - expected) < 3e-3
    # velocity-dependent force, and energy carried off by optical pumping
    alpha, vc = 3 * abs(delta), 1 / (2 * tau_test)
    for ratio in (0.2, 1.0, 3.0):
        v = ratio * vc
        force, rho = moving_atom(delta, s_test, v)
        assert abs(force / (-alpha * v / (1 + ratio**2)) - 1) < 5e-3
        phases = np.exp(1j * np.outer(z_grid, np.arange(-6, 7)))
        plus = (phases @ rho[:, 1, 1]).real
        minus = (phases @ rho[:, 0, 0]).real
        flow = (plus * np.sin(z_grid)**2 - minus * np.cos(z_grid)**2) / tau_test
        removed = np.mean(flow * (-U0 * np.cos(2 * z_grid)))
        assert abs(removed / (-force * v) - 1) < 2e-2
    # local and averaged momentum diffusion
    total = []
    for z in z_grid:
        C, S = np.cos(z)**2, np.sin(z)**2
        same, cross = C * C + S * S, 2 * C * S
        corr, emis = bloch_diffusion(delta, s_test, z)
        corr_formula = (U0**2 * tau_test * np.sin(2 * z)**4
                        + s_test / 2 * (cross + same / 3))
        emis_formula = s_test / 2 * (2 / 5 * same + 4 / 45 * cross)
        assert abs(corr / corr_formula - 1) < 5e-3
        assert abs(emis / emis_formula - 1) < 5e-3
        total.append(corr + emis)
    D_formula = s_test * (0.75 * delta**2 + 37 / 90)
    assert abs(np.mean(total) / D_formula - 1) < 5e-3
    kT_ratio = 3 / 8 * (1 + 74 / (135 * delta**2))
    assert abs(bloch_summary(delta, s_test)[1] / kT_ratio - 1) < 1e-2
# blue detuning must accelerate the atom
assert moving_atom(3.0, s_test, 0.2 / (2 * tau_test))[0] > 0


# ---------- localization: weak-damping energy distribution ----------
def localized_ratio(delta):
    """k_B T/U0 from orbit-averaged friction and diffusion (U0 = m = 1)."""
    theta = np.linspace(0, np.pi / 2, 1501)          # theta = 2 k z
    sin2 = np.sin(theta)**2
    pot = -np.cos(2 * theta) / 8
    fric = 2 * sin2
    recoil = 49 / 45 * sin2 / 2 + 11 / 15 * (1 - sin2 / 2)
    diff = sin2**2 + recoil / (4 * delta**2)
    energy = -1 / 8 + np.concatenate([np.linspace(1e-3, 0.5, 500),
                                      np.linspace(0.505, 8, 900)])
    action, beta = [], []
    for en in energy:
        mom = np.sqrt(np.maximum(0, 2 * (en - pot)))
        action.append(trapezoid(mom, theta))
        beta.append(trapezoid(fric * mom, theta) / trapezoid(diff * mom, theta))
    action, beta = np.array(action), np.array(beta)
    weight = np.exp(-cumulative_trapezoid(beta, energy, initial=0)) * action
    return trapezoid(weight, energy) / trapezoid(beta * weight, energy)


def simulate(eps, delta, damping_times, atoms=4000, seed=7):
    """Two-state Monte Carlo, U0 = m = k = 1, tau = eps; returns k_B T/U0."""
    rng = np.random.default_rng(seed)
    dt = 0.25 * eps
    renew = 1 - np.exp(-0.25)
    steps = int(damping_times / (eps * dt))
    z = rng.uniform(0, np.pi, atoms)
    p = rng.normal(0, 0.6, atoms)
    state = np.where(rng.random(atoms) < np.cos(z)**2, 1.0, -1.0)
    kick2 = 2 * eps * dt / (4 * delta**2)
    samples = []
    for i in range(steps):
        z += 0.5 * dt * p
        c2, s2 = np.cos(2 * z), np.sin(2 * z)
        u = rng.random(atoms)
        drawn = np.where(u < renew * (1 + c2) / 2, 1.0, -1.0)
        new = np.where(u < renew, drawn, state)
        spread = np.sqrt(kick2 * (41 - 8 * new * c2) / 45)
        p += -0.5 * dt * s2 * (state + new) + spread * rng.standard_normal(atoms)
        state = new
        z += 0.5 * dt * p
        if i > steps // 2 and i % 10 == 0:
            samples.append(np.mean(p * p))
    return np.mean(samples)


# ---------- worked example (SI) ----------
mass = 200 * const.atomic_mass
wavelength = 800e-9
gamma = 2 * np.pi * 30e6
d_ratio = -3.0
s0 = 0.05
hbar, kB = const.hbar, const.k
k = 2 * np.pi / wavelength
delta_si = d_ratio * gamma
U0 = 2 / 3 * hbar * abs(delta_si) * s0
E_rec = (hbar * k)**2 / (2 * mass)
tau = 9 / (2 * gamma * s0)
alpha = 3 * hbar * k**2 * abs(d_ratio)
vc = 1 / (2 * k * tau)
T_lead = hbar * abs(delta_si) * s0 / (4 * kB)
T_full = T_lead * (1 + 74 / (135 * d_ratio**2))
v_rms = np.sqrt(kB * T_full / mass)
eps = k * tau * np.sqrt(U0 / mass)

f_uniform = kB * T_full / U0
f_local = localized_ratio(d_ratio)
eps_small = 0.12
mc_small = simulate(eps_small, d_ratio, 40)
mc_example = simulate(eps, d_ratio, 100)
mc_double = simulate(eps / np.sqrt(2), d_ratio, 100)
# 6 %: sampling noise plus finite pumping time in the simulation
assert abs(mc_small / f_local - 1) < 0.06
# doubling U0 must double the temperature up to finite-pumping-time terms
assert abs(mc_double / mc_example - 1) < 0.10

print(f"mass = {mass / const.atomic_mass:.0f} u")
print(f"wavelength = {wavelength * 1e9:.0f} nm")
print(f"Gamma/2pi = {gamma / 2 / np.pi / 1e6:.1f} MHz")
print(f"delta/Gamma = {d_ratio:.1f}")
print(f"s0 per wave = {s0:.3f}")
print(f"U0/h = {U0 / const.h / 1e6:.4f} MHz")
print(f"U0/kB = {U0 / kB * 1e6:.2f} microkelvin")
print(f"recoil energy/h = {E_rec / const.h / 1e3:.4f} kHz")
print(f"U0/recoil energy = {U0 / E_rec:.1f}")
print(f"27 (delta/Gamma)^2 = {27 * d_ratio**2:.1f}")
print(f"pumping time tau = {tau * 1e6:.4f} microseconds")
print(f"alpha/(hbar k^2) = {alpha / (hbar * k**2):.3f}")
print(f"alpha = {alpha:.4e} kg/s")
print(f"velocity damping time m/alpha = {mass / alpha * 1e6:.3f} microseconds")
print(f"vc = {vc:.4f} m/s")
print(f"v_rms (uniform filling) = {v_rms:.4f} m/s")
print(f"(v_rms/vc)^2 = {(v_rms / vc)**2:.4f}")
print(f"dipole D/(hbar^2 k^2 Gamma) = {0.75 * d_ratio**2 * s0:.5f}")
print(f"recoil D/(hbar^2 k^2 Gamma) = {37 / 90 * s0:.5f}")
print(f"T leading term 3U0/8kB = {T_lead * 1e6:.2f} microkelvin")
print(f"T with recoil, uniform filling = {T_full * 1e6:.2f} microkelvin")
print(f"Doppler limit hbar Gamma/2kB = {hbar * gamma / 2 / kB * 1e6:.1f} microkelvin")
print(f"kB T/U0 uniform filling = {f_uniform:.4f}")
print(f"kB T/U0 localized theory = {f_local:.4f}")
print(f"T localized theory = {f_local * U0 / kB * 1e6:.2f} microkelvin")
for d in (-2.0, -5.0, -10.0):
    print(f"kB T/U0 localized, delta/Gamma={d:.0f}: {localized_ratio(d):.4f}")
print(f"k tau sqrt(U0/m) in example = {eps:.4f}")
print(f"simulated kB T/U0, k tau sqrt(U0/m)={eps_small:.2f}: {mc_small:.3f}")
print(f"simulated kB T/U0, example = {mc_example:.3f}")
print(f"simulated kB T/U0, U0 doubled = {mc_double:.3f}")
print(f"simulated T, example = {mc_example * U0 / kB * 1e6:.1f} microkelvin")
print(f"simulated T, U0 doubled = {mc_double * 2 * U0 / kB * 1e6:.1f} microkelvin")
for s in (1e-4, 1e-3, 1e-2, s0):
    fr, ratio = bloch_summary(d_ratio, s)
    print(f"Bloch s0={s:.4f}: alpha/(hbar k^2)={fr:.3f}, D/(alpha U0)={ratio:.4f}")
print("all tests passed")
```

It prints:

```
mass = 200 u
wavelength = 800 nm
Gamma/2pi = 30.0 MHz
delta/Gamma = -3.0
s0 per wave = 0.050
U0/h = 3.0000 MHz
U0/kB = 143.98 microkelvin
recoil energy/h = 1.5587 kHz
U0/recoil energy = 1924.7
27 (delta/Gamma)^2 = 243.0
pumping time tau = 0.4775 microseconds
alpha/(hbar k^2) = 9.000
alpha = 5.8546e-20 kg/s
velocity damping time m/alpha = 5.673 microseconds
vc = 0.1333 m/s
v_rms (uniform filling) = 0.0488 m/s
(v_rms/vc)^2 = 0.1339
dipole D/(hbar^2 k^2 Gamma) = 0.33750
recoil D/(hbar^2 k^2 Gamma) = 0.02056
T leading term 3U0/8kB = 53.99 microkelvin
T with recoil, uniform filling = 57.28 microkelvin
Doppler limit hbar Gamma/2kB = 719.9 microkelvin
kB T/U0 uniform filling = 0.3978
kB T/U0 localized theory = 0.3539
T localized theory = 50.96 microkelvin
kB T/U0 localized, delta/Gamma=-2: 0.4053
kB T/U0 localized, delta/Gamma=-5: 0.3105
kB T/U0 localized, delta/Gamma=-10: 0.2685
k tau sqrt(U0/m) in example = 0.2901
simulated kB T/U0, k tau sqrt(U0/m)=0.12: 0.351
simulated kB T/U0, example = 0.364
simulated kB T/U0, U0 doubled = 0.353
simulated T, example = 52.4 microkelvin
simulated T, U0 doubled = 101.8 microkelvin
Bloch s0=0.0001: alpha/(hbar k^2)=8.997, D/(alpha U0)=0.3979
Bloch s0=0.0010: alpha/(hbar k^2)=8.999, D/(alpha U0)=0.3973
Bloch s0=0.0100: alpha/(hbar k^2)=9.021, D/(alpha U0)=0.3912
Bloch s0=0.0500: alpha/(hbar k^2)=9.117, D/(alpha U0)=0.3665
all tests passed
```
